# Transconductance efficiency as a function of inversion coefficient in long-channel transistors, part 2

How does the efficiency $g_m/I_D$ of a long n-channel transistor depend on its drain current $I_D$? Here $g_m=\partial I_D/\partial V_G$ at fixed source and drain voltages $V_S$, $V_D$. Atomic units make voltages energies, measured from the body; $U=k_BT$.

The channel has length $L$ along $x$, width $W$ and constant mobility $\mu$. The oxide capacitance per area is $C$, the flat-band voltage $V_{FB}$ and the body factor $\gamma$. At depth $y$ the potential is $\phi$, with surface value $\psi$; $V$ is the electron quasi-Fermi potential. The mobile charge per area $Q$ and the depletion charge $\gamma C\sqrt\psi$ balance the gate charge:

$$Q=C\left(V_G-V_{FB}-\psi-\gamma\sqrt{\psi}\right).\tag{3}$$

Linearised about the pinch-off potential $\psi_P$, where $Q=0$, this becomes

$$Q=nC(\psi_P-\psi),\qquad n=1+\frac{\gamma}{2\sqrt{\psi_P}}.\tag{5}$$

The compact model then fixes $n$ at the reference potential $\psi_0$, with threshold voltage $V_T$:

$$\psi_P=\psi_0+\frac{V_G-V_T}{n},\qquad \frac{d\psi_P}{dV_G}=\frac1n,\qquad n=1+\frac{\gamma}{2\sqrt{\psi_0}}.\tag{6}$$

Thermal occupation gives (7), which the compact model simplifies to (8):

$$Q=\gamma C\left[\sqrt{\psi+U\,e^{(\psi-\psi_0-V)/U}}-\sqrt{\psi}\right].\tag{7}$$

$$Q=A\,e^{(\psi-\psi_0-V)/U},\qquad A=\frac{\gamma CU}{2\sqrt{\psi_0}}.\tag{8}$$

With $q=Q/(2nCU)$, equal to $q_s$ at the source and $q_d$ at the drain, the charge law is

$$\frac{\psi_P-\psi_0-V}{U}=2q+\ln q+\ln\frac{4n\sqrt{\psi_0}}{\gamma}.\tag{10}$$

The current obeys

$$I_D=\mu W\left(Q\frac{d\psi}{dx}-U\frac{dQ}{dx}\right),\tag{11}$$

$$I_D=\frac{\mu W}{L}\int_{V_S}^{V_D}Q\,dV,\tag{12}$$

$$I_D=I_{\rm spec}\left[(q_s^2+q_s)-(q_d^2+q_d)\right],\qquad I_{\rm spec}=2n\mu C\frac WL U^2.\tag{13}$$

The transconductance and normalized efficiency $G$ are

$$g_m=\frac{I_{\rm spec}}{nU}(q_s-q_d),\tag{17}$$

$$G\equiv nU\frac{g_m}{I_D}=\frac{1}{1+q_s+q_d}.\tag{18}$$

The example has $U=0.025$ eV, $\psi_0=0.90$ eV, $\gamma=0.361\ {\rm eV}^{1/2}$, $n=1.190$, $W/L=10$ and $\hbar I_{\rm spec}=0.0164$ eV, or 4.00 microamperes. Here $\hbar I$ denotes a current multiplied by $\hbar$ and divided by the electron charge.

**Saturation.** Equation (18) contains two charges, while the current is one number, so a function of current alone needs a further condition. As $V_D$ rises at fixed gate voltage, the left side of (10) at the drain becomes large and negative, and $q_d$ tends to zero. The current then no longer depends on $V_D$, and the device is in saturation. Define the inversion coefficient as the saturated current in units of the specific current:

$$IC=\frac{I_D}{I_{\rm spec}}=q_s^2+q_s.\tag{19}$$

This is the quadratic equation $q_s^2+q_s-IC=0$, with roots $(-1\pm\sqrt{1+4IC})/2$. The charge is positive, which selects the upper sign:

$$q_s=\frac{\sqrt{1+4IC}-1}{2},\qquad 1+q_s=\frac{1+\sqrt{1+4IC}}{2}.$$

With $q_d=0$, equation (18) becomes

$$\boxed{\frac{g_m}{I_D}=\frac{G(IC)}{nU},\qquad G(IC)=\frac{2}{1+\sqrt{1+4IC}}.}\tag{20}$$

Mobility, oxide thickness and aspect ratio enter through $I_{\rm spec}$ and $n$. Once the current is measured in units of $I_{\rm spec}$ and the efficiency in units of $1/(nU)$, saturated devices described by this model share one curve. The curve falls steadily, because the square root grows with $IC$. The transconductance itself still rises with current, since $g_m=I_{\rm spec}q_s/(nU)$.

**Weak inversion.** For small $IC$ use $\sqrt{1+z}=1+z/2-z^2/8+\dots$ with $z=4IC$. The denominator of (20) is $2+2IC-2IC^2+\dots$, so

$$G=\frac{1}{1+IC-IC^2+\dots}=1-(IC-IC^2)+IC^2+\dots=1-IC+2IC^2-\dots\tag{21}$$

The limit is $g_m/I_D=1/(nU)$. It agrees with the exponential law: for $q\ll1$ the current is $I_{\rm spec}q_s$, and (10) makes $\ln q_s$ rise at the rate $1/(nU)$ with gate voltage. In the example the ceiling is $1/(1.190\times0.025\ {\rm eV})=33.6$ eV$^{-1}$. Neither the mobility nor the width can raise it.

**Strong inversion.** For large $IC$ put $s=\sqrt{IC}$. Then $\sqrt{1+4s^2}=2s\sqrt{1+1/(4s^2)}=2s+1/(4s)+\dots$, and

$$G=\frac{2}{2s+1+1/(4s)+\dots}=\frac1s\left[1+\frac{1}{2s}+\frac{1}{8s^2}+\dots\right]^{-1}.$$

Expansion of the inverse to order $1/s^2$ gives $1-1/(2s)-1/(8s^2)+1/(4s^2)$, where the last term is the square of $1/(2s)$. Therefore

$$G=\frac{1}{\sqrt{IC}}-\frac{1}{2\,IC}+\frac{1}{8\,IC^{3/2}}+\dots\tag{22}$$

The leading term gives

$$\frac{g_m}{I_D}\to\frac{1}{nU}\sqrt{\frac{I_{\rm spec}}{I_D}}=\sqrt{\frac{2\mu CW}{nLI_D}}.$$

The thermal energy has cancelled, apart from any temperature dependence of $\mu$ and $n$, as it should when drift carries most of the current.

The same limit follows from the square law. With $V_S=0$ and the logarithms in (10) neglected, $q_s=(V_G-V_T)/(2nU)$. Then $I_D\simeq I_{\rm spec}q_s^2$ is quadratic in $V_G-V_T$, and $g_m/I_D=2/(V_G-V_T)=1/(nUq_s)$, where $q_s\simeq\sqrt{IC}$. The neglected logarithms shift the voltage, and in the example at $IC=100$ this makes the efficiency formula written in voltage less accurate than the one written in current. The gate then stands at $V_G-V_T=0.708$ eV, so $2/(V_G-V_T)=2.82$ eV$^{-1}$, whereas (20) gives 3.20 eV$^{-1}$. The leading term of (22) gives 3.36 eV$^{-1}$, which is 5% above (20).

**Between the limits.** The two limiting laws, $G=1$ and $G=1/\sqrt{IC}$, meet at $IC=1$. There (20) gives $G=2/(1+\sqrt5)=0.618$, so the limiting laws exceed it by 62% of its value. This is the largest relative excess when each law is used on its own side of $IC=1$. Below $IC=1$ the ratio of the law $G=1$ to (20) is $(1+\sqrt{1+4IC})/2$, which grows with $IC$. Above it the ratio of the law $1/\sqrt{IC}$ to (20) is $(1/\sqrt{IC}+\sqrt{1/IC+4})/2$, which decreases.

**Comparison with the unlinearised model.** The table sets (20) beside the charge-sheet model of (3) and (7), in which the depletion charge keeps its square root and the prefactor of the mobile charge varies. The current of the unlinearised model is also given by (12), which does not depend on the approximation (8): at each depth the electron density is proportional to $e^{(\phi-V)/U}$, so drift and diffusion combine to the density times $\mu\,dV/dx$, and the sum over depth is $\mu Q\,dV/dx$. The charge in this sum is the density integrated over depth, for which the model uses the approximation (7). With (7) the forms (11) and (12) of the current no longer coincide. Using (11) instead would change the excess listed below to 2.4%, 2.2% and 0.6% at $IC=1$, 10 and 100. Integrating the density over depth with the holes retained gives 2.4, 1.8, 1.5, 1.0 and $-0.1$% for the five rows. The last column is therefore meaningful to about one percentage point. Both models are evaluated at the same saturated current, with $I_{\rm spec}$ fixed at the value above. Efficiencies are in eV$^{-1}$, and the last column is the excess of the compact result relative to the unlinearised one.

| $IC$ | $G$ | compact | unlinearised | excess |
|---|---|---|---|---|
| 0.01 | 0.990 | 33.3 | 32.6 | 2.0% |
| 0.1 | 0.916 | 30.8 | 30.3 | 1.6% |
| 1 | 0.618 | 20.8 | 20.4 | 1.6% |
| 10 | 0.270 | 9.08 | 8.96 | 1.3% |
| 100 | 0.095 | 3.197 | 3.195 | 0.1% |

The excess in weak inversion can be traced. In the limit of small current the mobile charge is too small to affect $\psi$, which the gate alone fixes. Equation (7) gives $Q\propto e^{(\psi-V)/U}/\sqrt\psi$, so the saturated current (12) is proportional to $e^{\psi/U}/\sqrt\psi$. With $d\psi/dV_G=1/n(\psi)$ and $n(\psi)=1+\gamma/(2\sqrt\psi)$, the logarithmic derivative is

$$\frac{g_m}{I_D}=\frac{1}{n(\psi)}\left(\frac1U-\frac{1}{2\psi}\right).\tag{23}$$

At $IC=0.01$ the compact model has $V_G-V_T=-0.0615$ eV, and hence $\psi\simeq0.90-0.0615/1.190=0.848$ eV. The varying prefactor lowers the efficiency by $U/(2\psi)=1.5\%$. The slope factor at this potential is $1+0.361/(2\sqrt{0.848})=1.196$ instead of 1.190, which lowers it by a further 0.5%. Together they bring (23) to 32.95 eV$^{-1}$, and the compact ceiling of 33.6 exceeds this by 2.0%. The mobile charge, neglected in (23), lowers both entries of the table by about a further 1%, which leaves their ratio nearly unchanged. Because (23) decreases as $\psi$ decreases, the unlinearised efficiency has no flat plateau. It peaks at about 32.7 eV$^{-1}$ near $IC=0.003$ and falls to 31.8 eV$^{-1}$ at $IC=10^{-6}$, where $\psi\simeq0.61$ eV and the excess of (20) is 5.5%.

The close agreement at $IC=100$ is not evidence that each approximation is good there. The frozen slope factor, the neglected curvature of the depletion charge and the constant prefactor all introduce errors at high gate voltage. They have opposite signs. At $IC=100$ the excess of (20) is $-1.5\%$ relative to a model with (3) and (8), and $+1.6\%$ relative to one with (5) and (7). The total excess passes through zero near this current and is $-0.8\%$ at $IC=300$. The charge-sheet model is itself approximate: it assumes constant mobility, non-degenerate electrons and a gradual channel, it uses (7) for the charge integrated over depth, and it omits the quantum confinement of the electrons at the surface. The assumption of non-degenerate electrons is strained in the last rows. The surface density at the source is about $1.3\times10^{19}$ cm$^{-3}$ at $IC=10$ and $6.6\times10^{19}$ cm$^{-3}$ at $IC=100$, against an effective density of conduction states of about $2.7\times10^{19}$ cm$^{-3}$ in silicon at this temperature. Fermi–Dirac statistics would raise the excess there by up to one percentage point. The last column of the table is therefore a difference between two models, not an error against an exact solution.

**Choosing the bias.** The relation can be inverted when the efficiency is prescribed and the current is sought. From (18) with $q_d=0$, $q_s=1/G-1=(1-G)/G$ and $1+q_s=1/G$. Their product is $IC$ by (19):

$$IC=\frac{1-G}{G^2}.\tag{24}$$

A positive current requires $G<1$, so a demand above $1/(nU)$ cannot be met. Suppose that $g_m/I_D=20$ eV$^{-1}$ is required, which is the same number per volt. Then

$$G=20\,(1.190)(0.025)=0.595,\qquad IC=\frac{1-0.595}{(0.595)^2}=1.14.$$

With one more digit kept in each factor, the current is $\hbar I_D=1.143\times0.01644\ {\rm eV}=0.0188$ eV, or 4.58 microamperes. The transconductance, multiplied by $\hbar$ and divided by $e^2$, is the pure number $20\times0.0188=0.376$, or 91.5 microsiemens. The gate stands 0.104 eV above threshold. If more transconductance is needed at the same efficiency, $W/L$ and $I_D$ are raised in the same proportion. This leaves $IC$ unchanged, and $g_m$ grows with the current.

**When the drain voltage is small.** Outside saturation (18) still holds, but (20) does not follow. Write $i=I_D/I_{\rm spec}$, and let $q_*$ be the source charge of a saturated device with the same current, so that $q_*^2+q_*=i$. Equation (13) gives $q_s^2+q_s=q_*^2+q_*+q_d^2+q_d$. Moving the terms in $q_*$ to the left and factorizing gives

$$(q_s-q_*)(1+q_s+q_*)=q_d(1+q_d).$$

The inverse efficiency therefore exceeds its saturated value $1+q_*$ by

$$(1+q_s+q_d)-(1+q_*)=q_d+\frac{q_d(1+q_d)}{1+q_s+q_*}.\tag{25}$$

The excess is positive, so at a given current the unsaturated device is less efficient. Since $q_d<q_s$, the last fraction is smaller than $q_d$, and the whole excess is smaller than $2q_d$. Equation (20) is therefore accurate when $2q_d\ll1+q_*$. The drain voltage that this requires follows from subtracting (10) at the drain from (10) at the source:

$$V_D-V_S=U\left[2(q_s-q_d)+\ln\frac{q_s}{q_d}\right].\tag{26}$$

In strong inversion it must exceed $2Uq_s$, which grows with the current, by several $U$. At $V_D-V_S=2Uq_s$ exactly, (26) gives $2q_d=\ln(q_s/q_d)$, and (20) is still 25% too high for $q_s=2.70$ and about 11% too high for $q_s=9.51$. A further $4U$ brings the error to about 1%.

The example shows the size of the effect. With $V_S=0$, $V_D=0.05$ eV and a gate 0.30 eV above threshold, the end charges are $q_s=3.1966$ and $q_d=2.3503$. They satisfy (26), since $0.025\,[2(0.8463)+\ln(3.1966/2.3503)]=0.050$ eV. The current is $i=0.8463\times6.547=5.54$, and the efficiency is $G=1/6.547=0.153$. Equation (20) at the same current would give 0.344, more than twice the true value in this model.

In weak inversion the restriction disappears. Both charges are then small compared with one, and (18) gives $G\to1$ whatever the drain voltage. With the same $V_D=0.05$ eV and the gate 0.20 eV below threshold, $G=0.9999$. Both $I_D$ and $g_m$ depend on the drain voltage there, but in the same proportion.

**Other limits of validity.** If the mobility depends on gate voltage but is uniform along the channel, $I_D$ in (12) acquires a factor $\mu(V_G)$, and $g_m/I_D$ gains the term $d\ln\mu/dV_G$. This term is negative when a stronger gate field reduces the mobility. The efficiency then falls below (20), with $IC$ computed from the mobility at the operating point. In a short channel the electron velocity may cease to be proportional to $dV/dx$, and the drain may influence the charge at the source. Equation (12) or (10) then fails, and the inverse-square-root law is no longer assured. At very low current, leakage that the gate does not control adds to $I_D$ without adding to $g_m$, so the measured ratio falls below the plateau. A source held well above the body potential calls for a slope factor evaluated near $\psi_0+V_S$ instead of $\psi_0$. The values used in the example are listed in the numerical output that follows.

## Calculated quantities

```
INPUTS
thermal energy U = 0.025 eV
oxide thickness = 40 angstrom
oxide, body permittivity = 4, 12 (relative)
doping = 3.0e-07 per angstrom^3
reference surface potential psi0 = 0.90 eV
hbar*mobility = 2000 angstrom^2
W/L = 10
saturated drain voltage = 2.0 eV
DERIVED PARAMETERS
e^2 = 14.3996 eV angstrom
capacitance C = 5.5263e-04 per (eV angstrom^2)
body factor gamma = 0.3610 eV^(1/2)
slope factor n = 1.1902
hbar*I_spec = 0.01644 eV = 4.003 microampere
weak-inversion ceiling 1/(nU) = 33.607 per eV
SATURATION TABLE (gate from threshold; gm/I per eV)
IC = 0.01: q_s = 0.00990, gate = -0.0615 eV, G = 0.99020
  gm/I compact = 33.277, unlinearised = 32.619 per eV
  compact minus unlinearised = 2.02 %
  nearest limiting law minus compact = 0.99 %
IC = 0.1: q_s = 0.09161, gate = 0.0095 eV, G = 0.91608
  gm/I compact = 30.786, unlinearised = 30.309 per eV
  compact minus unlinearised = 1.57 %
  nearest limiting law minus compact = 9.16 %
IC = 1: q_s = 0.61803, gate = 0.0976 eV, G = 0.61803
  gm/I compact = 20.770, unlinearised = 20.440 per eV
  compact minus unlinearised = 1.62 %
  nearest limiting law minus compact = 61.80 %
IC = 10: q_s = 2.70156, gate = 0.2655 eV, G = 0.27016
  gm/I compact = 9.079, unlinearised = 8.962 per eV
  compact minus unlinearised = 1.31 %
  nearest limiting law minus compact = 17.05 %
IC = 100: q_s = 9.51249, gate = 0.7083 eV, G = 0.09512
  gm/I compact = 3.197, unlinearised = 3.195 per eV
  compact minus unlinearised = 0.07 %
  nearest limiting law minus compact = 5.12 %
DESIGN
required gm/I = 20.0 per eV (same number per volt)
G = 0.5951, IC = 1.1432
gate from threshold = 0.1042 eV
hbar*I = 0.01880 eV = 4.576 microampere
hbar*gm = 0.3760 = 91.52 microsiemens
SMALL DRAIN VOLTAGE
gate = 0.30 eV, drain = 0.05 eV
q_s = 3.1966, q_d = 2.3503, I/I_spec = 5.5403
true G = 0.1527, saturated formula = 0.3441
gate = -0.20 eV, same drain: G = 0.99989
```
